# When Electron-Phonon Coupling Limits Heat Flow in Cooled Metal Films: test program

```python
"""
Result under test: in a clean normal-metal film on a dielectric,
  R_ep = 1/(5 Sigma V T^4),  R_K = 1/(4 sigma A T^3),
  R_ep/R_K = Tstar/T,  Tstar = 4 sigma/(5 Sigma d).
Sigma: electron-phonon constant; sigma: boundary constant; A: area;
d: thickness; V = A d; Te, Tp, Ts: electron, film-phonon, substrate
temperatures. A phonon of angular frequency w is absorbed by electrons
at the rate beta*w and escapes at the angle-averaged rate t*c/(4d), with
t the mean transmission and c the sound speed. With Tp different from Te,
the ratio (boundary share)/(coupling share) of dTe/dP is Tp/Tstar,
provided that film phonons exchange energy with one another much faster
than they escape or are absorbed, so that they share one temperature Tp.
Without that exchange the ratio depends on Te alone.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, zeta

# Illustrative parameters of a metal-film absorber. The transmission of 0.3
# suits a fused-silica substrate; with these film sound speeds it is too
# high for silicon or sapphire, where Tstar is lower.
area, thick = 100e-12, 200e-9
volume = area * thick
Sigma = 2e9
speeds = np.array([5000.0, 2500.0, 2500.0])
trans = 0.3
mean_free_path = 200e-9
fermi_energy, density = 7 * e, 9000.0

# Free-electron quantities
kF = np.sqrt(2 * m_e * fermi_energy) / hbar
vF = hbar * kF / m_e
n_el = kF**3 / (3 * pi**2)
dos = 1.5 * n_el / fermi_energy
D = 2 * fermi_energy / 3
s_long = speeds[0]
beta_free = pi * D**2 * dos / (2 * density * s_long * vF)
Sigma_long = (6 * zeta(5) * D**2 * dos * kB**5
              / (pi * density * vF * s_long**4 * hbar**4))


def golden_power(Te, Tp):
    """Net emitted power per volume from an explicit sum over k and q."""
    nodes, weights = np.polynomial.legendre.leggauss(48)
    kT, total = kB * Te, 0.0
    u = np.linspace(-6, 6, 49)
    for x, wx in zip(15 * (nodes + 1), 15 * weights):
        hw = x * kT
        q = hw / (hbar * s_long)
        y = np.arange(-x - 30, 30, 0.25)[:, None]
        k = np.sqrt(2 * m_e * (fermi_energy + y * kT)) / hbar
        width = 0.02 * kT * min(x, 1.0)
        slope = hbar**2 * k * q / m_e
        centre = (hw - hbar**2 * q**2 / (2 * m_e)) / slope
        cosine = centre + u * width / slope
        gap = hbar**2 * (k * q * cosine + q**2 / 2) / m_e
        delta = np.exp(-0.5 * ((gap - hw) / width)**2)
        delta /= width * np.sqrt(2 * pi)
        y2 = y + gap / kT
        n = 1 / np.expm1(hw / (kB * Tp))
        net = (expit(-y2) * expit(y) * (n + 1)
               - expit(-y) * expit(y2) * n)
        dcos = (u[1] - u[0]) * width / slope
        ksum = np.sum(k * m_e / hbar**2 * 0.25 * kT * dcos * delta * net)
        ksum *= 2 * pi / (2 * pi)**3
        coupling = D**2 * hbar * q / (2 * density * s_long)
        rate = 2 * (2 * pi / hbar) * coupling * ksum
        dq = wx * kT / (hbar * s_long)
        total += dq * 4 * pi * q**2 / (2 * pi)**3 * hw * rate
    return total


golden = golden_power(1.0, 0.5)
golden_formula = Sigma_long * (1.0**5 - 0.5**5)
assert abs(golden / golden_formula - 1) < 2e-3
cold = golden_power(0.3, 0.2)
assert abs(cold / (Sigma_long * (0.3**5 - 0.2**5)) - 1) < 2e-3


def chain_transmission(w, k1, m1, k2, m2, kj):
    """Energy transmission and reflection at a junction of atomic chains."""
    q1 = 2 * np.arcsin(w * np.sqrt(m1 / k1) / 2)
    q2 = 2 * np.arcsin(w * np.sqrt(m2 / k2) / 2)
    a = m1 * w**2 - k1 - kj
    b = m2 * w**2 - k2 - kj
    matrix = np.array([[a + k1 * np.exp(1j * q1), kj],
                       [kj, b + k2 * np.exp(1j * q2)]])
    r, t = np.linalg.solve(matrix, [-a - k1 * np.exp(-1j * q1), -kj])
    return k2 * np.sin(q2) * abs(t)**2 / (k1 * np.sin(q1)), abs(r)**2


impedance = np.sqrt(6.0)
acoustic = 4 * impedance / (1 + impedance)**2
chain = []
for w in (0.001, 0.01):
    forward, reflected = chain_transmission(w, 1, 1, 2, 3, 1)
    backward, _ = chain_transmission(w, 2, 3, 1, 1, 1)
    assert abs(forward + reflected - 1) < 1e-8
    assert abs(forward - backward) < 1e-8
    assert abs(forward - acoustic) < 2e-4
    chain.append(forward)

# Spectral conductances per area
gx, gw = np.polynomial.legendre.leggauss(400)
X, W = 30 * (gx + 1), 30 * gw


def heat_weight(x):
    return (x / (2 * np.sinh(x / 2)))**2


def conductance(T, rate):
    w = X * kB * T / hbar
    total = 0.0
    for c in speeds:
        modes = w**2 / (2 * pi**2 * c**3)
        total += thick * np.sum(W * kB * T / hbar * modes * kB
                                * heat_weight(X) * rate(w, c))
    return total


beta = (Sigma * 2 * pi**2 * hbar**4
        / (24 * zeta(5) * kB**5 * np.sum(speeds**-3)))
sigma = pi**2 * kB**4 / (120 * hbar**3) * trans * np.sum(speeds**-2)
half_range = quad(lambda mu: mu / 2, 0, 1)[0]


def absorb(w, c):
    return beta * w


def escape(w, c):
    return trans * c * half_range / thick + 0 * w


def in_series(w, c):
    return 1 / (1 / absorb(w, c) + 1 / escape(w, c))


for T in (0.1, 1.0):
    assert abs(conductance(T, absorb) / (5*Sigma*thick*T**4) - 1) < 1e-8
    assert abs(conductance(T, escape) / (4*sigma*T**3) - 1) < 1e-8

Tstar = 4 * sigma / (5 * Sigma * thick)
crossing = brentq(lambda T: conductance(T, absorb)
                  - conductance(T, escape), 0.01, 20)
assert abs(crossing / Tstar - 1) < 1e-7

# The power of w in the absorption rate fixes the resistance exponent
exponents = []
for p in (0, 1, 2):
    ga, gb = [conductance(T, lambda w, c: (w / 1e11)**p)
              for T in (0.3, 0.33)]
    exponents.append(-np.log(gb / ga) / np.log(1.1))
assert np.allclose(exponents, [-3, -4, -5], atol=1e-6)


def spectral_ratio(T):
    two_temp = 1 / (1 / conductance(T, absorb) + 1 / conductance(T, escape))
    return conductance(T, in_series) / two_temp


for T in np.geomspace(Tstar / 100, Tstar * 100, 15):
    assert spectral_ratio(T) <= 1 + 1e-9
low, high = Tstar / 100, Tstar * 100
assert abs(conductance(low, in_series)/conductance(low, absorb) - 1) < .04
assert abs(conductance(high, in_series)/conductance(high, escape) - 1) < .04


# Full nonlinear heat balance; positive power heats the electrons
def lattice(P, Ts):
    return brentq(lambda T: sigma * area * (T**4 - Ts**4) - P,
                  0, 10, xtol=1e-15, rtol=1e-15)


def electrons(P, Tp):
    return brentq(lambda T: Sigma * volume * (T**5 - Tp**5) - P,
                  0, 10, xtol=1e-15, rtol=1e-15)


def boundary_share(P, Ts):
    """Boundary/coupling shares of dTe/dP by finite differences."""
    Tp = lattice(P, Ts)
    # The step stays small against the electrons' own emission term,
    # so that a positive electron temperature exists on both sides.
    h = 1e-3 * Sigma * volume * electrons(P, Tp)**5
    full = (electrons(P + h, lattice(P + h, Ts))
            - electrons(P - h, lattice(P - h, Ts)))
    held = electrons(P + h, Tp) - electrons(P - h, Tp)
    return full / held - 1


def cooling_state(Te, Ts):
    Tp = brentq(lambda T: Sigma * volume * (T**5 - Te**5)
                - sigma * area * (Ts**4 - T**4), Te, Ts, xtol=1e-15)
    return Tp, Sigma * volume * (Tp**5 - Te**5)


load, bath = 1e-12, 0.15
Tp_load = lattice(load, bath)
Te_load = electrons(load, Tp_load)
share_load = boundary_share(load, bath)
assert abs(share_load / (Tp_load / Tstar) - 1) < 1e-3
Tp_cool, P_cool = cooling_state(0.1, 0.3)
share_cool = boundary_share(-P_cool, 0.3)
assert abs(share_cool / (Tp_cool / Tstar) - 1) < 1e-3
Tp_warm, P_warm = cooling_state(0.1, 2.0)
share_warm = boundary_share(-P_warm, 2.0)
assert abs(share_warm / (Tp_warm / Tstar) - 1) < 1e-2
assert share_warm > 1

# Sizes of neglected effects
peak = minimize_scalar(lambda x: -x**3 * heat_weight(x),
                       bounds=(1, 12), method="bounded").x
wave_T = 2 * pi * hbar * speeds / (peak * kB)
clean_T = hbar * speeds / (peak * kB * mean_free_path)
photon = kB**2 / (2 * pi * hbar) * quad(heat_weight, 1e-10, 80)[0]
assert abs(photon / (pi * kB**2 / (6 * hbar)) - 1) < 1e-7
T_photon = (photon / (5 * Sigma * volume))**(1 / 3)
sigma_el = n_el * e**2 * mean_free_path / (m_e * vF)
G_inside = pi**2 / 3 * (kB / e)**2 * Tstar * sigma_el * thick
G_ep_star = 5 * Sigma * volume * Tstar**4

print(f"Film area = {area*1e12:.0f} um^2, thickness = {thick*1e9:.0f} nm")
print(f"Film volume = {volume*1e18:.1f} um^3")
print(f"Sigma (input) = {Sigma*1e-9:.2f} nW um^-3 K^-5")
print(f"Sound speeds L, T = {speeds[0]/1e3:.2f}, {speeds[1]/1e3:.2f} km/s")
print(f"Mean phonon transmission (input) = {trans:.2f}")
print(f"Electron mean free path (input) = {mean_free_path*1e9:.0f} nm")
print(f"Boundary constant sigma = {sigma:.1f} W m^-2 K^-4")
print(f"Crossover Tstar = {Tstar*1e3:.1f} mK")
print(f"Tstar times thickness = {Tstar*thick*1e9:.1f} K nm")
print(f"Free-electron test: E_F = {fermi_energy/e:.1f} eV, "
      f"density = {density:.0f} kg/m^3")
print(f"Golden-rule sum, 1.0 K to 0.5 K = {golden:.5e} W/m^3")
print(f"Closed formula, same case = {golden_formula:.5e} W/m^3")
print(f"Sigma, longitudinal free-electron = {Sigma_long*1e-9:.4f} "
      "nW um^-3 K^-5")
print(f"beta, longitudinal free-electron = {beta_free:.3e}")
print(f"beta implied by input Sigma, all branches = {beta:.3e}")
print(f"Chain transmission at w=0.001, 0.01 = {chain[0]:.6f}, "
      f"{chain[1]:.6f}")
print(f"Acoustic transmission, same contrast = {acoustic:.6f}")
print("Resistance exponents for rate powers 0, 1, 2 = "
      + ", ".join(f"{v:.3f}" for v in exponents))
print("T (mK) | R_ep (mK/pW) | R_K (mK/pW) | R_ep/R_K")
for T in (0.15, 0.3, Tstar, 1.0, 2.0):
    rep = 1e-9 / (area * conductance(T, absorb))
    rk = 1e-9 / (area * conductance(T, escape))
    print(f"{T*1e3:.1f} | {rep:.4e} | {rk:.4e} | {rep/rk:.3f}")
print(f"Heated case: load = {load*1e12:.1f} pW, bath = {bath*1e3:.0f} mK")
print(f"Heated case: Tp = {Tp_load*1e3:.2f} mK, Te = {Te_load*1e3:.2f} mK")
print(f"Heated case: boundary rise = {(Tp_load-bath)*1e3:.2f} mK")
print(f"Heated case: coupling rise = {(Te_load-Tp_load)*1e3:.2f} mK")
print(f"Heated case: boundary/coupling share = {share_load:.3f}")
print(f"Cooled, Te=100 mK, bath=300 mK: Tp = {Tp_cool*1e3:.1f} mK")
print(f"Same cooled case: power removed = {P_cool*1e12:.2f} pW")
print(f"Same cooled case: boundary/coupling share = {share_cool:.3f}")
print(f"Cooled, Te=100 mK, bath=2000 mK: Tp = {Tp_warm*1e3:.1f} mK")
print(f"Same warm-bath case: power removed = {P_warm*1e9:.2f} nW")
print(f"Same warm-bath case: boundary/coupling share = {share_warm:.3f}")
print(f"Mode-resolved/two-temperature conductance at Tstar = "
      f"{spectral_ratio(Tstar):.4f}")
print(f"Same conductance ratio at 150 mK = {spectral_ratio(0.15):.4f}")
print(f"Dominant hbar*w/(kB*T) in coupling = {peak:.3f}")
print(f"Wavelength/thickness at Tstar, L, T = "
      f"{wave_T[0]/Tstar/thick:.3f}, {wave_T[1]/Tstar/thick:.3f}")
print(f"Wavelength equals thickness at, L, T = "
      f"{wave_T[0]/thick*1e3:.1f}, {wave_T[1]/thick*1e3:.1f} mK")
print(f"q times mean free path = 1 at, L, T = "
      f"{clean_T[0]*1e3:.1f}, {clean_T[1]*1e3:.1f} mK")
print(f"Photon conductance/T, one matched channel = "
      f"{photon*1e12:.4f} pW/K^2")
print(f"Photon channel equals coupling at = {T_photon*1e3:.2f} mK")
print(f"Coupling/in-film electron conductance at Tstar = "
      f"{G_ep_star/G_inside:.4f}")
print("PASS")
```

Running it gives:

```
Film area = 100 um^2, thickness = 200 nm
Film volume = 20.0 um^3
Sigma (input) = 2.00 nW um^-3 K^-5
Sound speeds L, T = 5.00, 2.50 km/s
Mean phonon transmission (input) = 0.30
Electron mean free path (input) = 200 nm
Boundary constant sigma = 275.2 W m^-2 K^-4
Crossover Tstar = 550.4 mK
Tstar times thickness = 110.1 K nm
Free-electron test: E_F = 7.0 eV, density = 9000 kg/m^3
Golden-rule sum, 1.0 K to 0.5 K = 5.54481e+07 W/m^3
Closed formula, same case = 5.54415e+07 W/m^3
Sigma, longitudinal free-electron = 0.0572 nW um^-3 K^-5
beta, longitudinal free-electron = 1.399e-03
beta implied by input Sigma, all branches = 2.876e-03
Chain transmission at w=0.001, 0.01 = 0.823428, 0.823424
Acoustic transmission, same contrast = 0.823429
Resistance exponents for rate powers 0, 1, 2 = -3.000, -4.000, -5.000
T (mK) | R_ep (mK/pW) | R_K (mK/pW) | R_ep/R_K
150.0 | 9.8765e+00 | 2.6917e+00 | 3.669
300.0 | 6.1728e-01 | 3.3646e-01 | 1.835
550.4 | 5.4483e-02 | 5.4483e-02 | 1.000
1000.0 | 5.0000e-03 | 9.0843e-03 | 0.550
2000.0 | 3.1250e-04 | 1.1355e-03 | 0.275
Heated case: load = 1.0 pW, bath = 150 mK
Heated case: Tp = 152.62 mK, Te = 160.89 mK
Heated case: boundary rise = 2.62 mK
Heated case: coupling rise = 8.27 mK
Heated case: boundary/coupling share = 0.277
Cooled, Te=100 mK, bath=300 mK: Tp = 275.9 mK
Same cooled case: power removed = 63.51 pW
Same cooled case: boundary/coupling share = 0.501
Cooled, Te=100 mK, bath=2000 mK: Tp = 1498.0 mK
Same warm-bath case: power removed = 301.74 nW
Same warm-bath case: boundary/coupling share = 2.722
Mode-resolved/two-temperature conductance at Tstar = 0.9369
Same conductance ratio at 150 mK = 0.9583
Dominant hbar*w/(kB*T) in coupling = 4.928
Wavelength/thickness at Tstar, L, T = 0.442, 0.221
Wavelength equals thickness at, L, T = 243.5, 121.7 mK
q times mean free path = 1 at, L, T = 38.7, 19.4 mK
Photon conductance/T, one matched channel = 0.9464 pW/K^2
Photon channel equals coupling at = 16.79 mK
Coupling/in-film electron conductance at Tstar = 0.0226
PASS
```
